# Selection probabilities and mean waiting time for three competing hops: verification in Python

```python
"""
Result under test: for independent processes with constant rates k_i (1/s),
the first event is process i with probability k_i/R, and the mean waiting
time is 1/R, where R is the sum of the rates. Here k = 1, 3, 6 per second.
Example regime: a copper adatom on Cu(100) near 200 K (rough parameters).
Symbols: barrier E (eV), temperature T (K), attempt frequency nu (1/s),
thermal energy kT (eV), x = h nu / kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

rates = np.array([1.0, 3.0, 6.0])
total = rates.sum()
prob = rates / total
mean_wait = 1.0 / total

# Master equation: state 0 is the present configuration, 1-3 are the exits.
generator = np.zeros((4, 4))
generator[0, 0] = -rates.sum()
generator[1:, 0] = rates
final = expm(5.0 * generator)[:, 0]
assert np.allclose(final[1:], prob, atol=1e-10)
master_mean = quad(lambda t: expm(t * generator)[0, 0], 0, 4)[0]
assert abs(master_mean - mean_wait) < 1e-8

# Three separate random clocks; the earliest one wins.
rng = np.random.default_rng(12345)
samples = 400000
clocks = rng.exponential(1.0 / rates, size=(samples, 3))
winner = clocks.argmin(axis=1)
first_time = clocks.min(axis=1)
clock_freq = np.bincount(winner, minlength=3) / samples
cond_mean = np.array([first_time[winner == i].mean() for i in range(3)])
median = np.log(2.0) / total
# Tolerances are about five standard errors of the samples.
assert np.all(np.abs(clock_freq - prob) < 0.004)
assert abs(first_time.mean() - mean_wait) < 0.0008
assert abs(first_time.std() - mean_wait) < 0.0012
assert abs(np.median(first_time) - median) < 0.0008
assert np.all(np.abs(cond_mean - mean_wait) < 0.0025)


def kmc_step(u, v):
    """Select a process with u and a waiting time with v (both in (0,1))."""
    index = np.searchsorted(np.cumsum(rates), u * total, side="right")
    return index, -np.log(v) / total


kmc_index, kmc_time = kmc_step(rng.random(samples), 1.0 - rng.random(samples))
kmc_freq = np.bincount(kmc_index, minlength=3) / samples
assert np.all(np.abs(kmc_freq - clock_freq) < 0.006)
assert abs(kmc_time.mean() - first_time.mean()) < 0.0012
u_draw, v_draw = 0.35, 0.50
draw_index, draw_time = kmc_step(u_draw, v_draw)


# Clocks with memory: gamma distribution of shape 2, same individual means.
def gamma_density(k, t):
    return (2 * k) ** 2 * t * np.exp(-2 * k * t)


def gamma_survival(k, t):
    return (1 + 2 * k * t) * np.exp(-2 * k * t)


memory_prob = np.array([
    quad(lambda t: gamma_density(rates[i], t)
         * np.prod(gamma_survival(np.delete(rates, i), t)), 0, 5)[0]
    for i in range(3)])
memory_wait = quad(lambda t: np.prod(gamma_survival(rates, t)), 0, 5)[0]
assert abs(memory_prob.sum() - 1) < 1e-7
assert abs(memory_prob[2] - prob[2]) > 0.01
assert abs(memory_wait - mean_wait) > 0.01

# Barriers that give the chosen rates.
kB = const.k / const.e
temperature = 200.0
nu = 3.0e12
kT = kB * temperature
barriers = kT * np.log(nu / rates)

# Classical one-way flux over the saddle of a cosine potential.
mass = 63.546 * const.atomic_mass
jump = 0.256e-9
E1 = barriers[0]
nu_cos = np.sqrt(E1 * const.e / (2 * mass)) / jump
well = quad(lambda s: np.exp(-E1 * np.sin(np.pi * s) ** 2 / kT),
            -0.5, 0.5, points=[0.0])[0]
speed = np.sqrt(kT * const.e / (2 * np.pi * mass))
flux_rate = speed * np.exp(-E1 / kT) / (jump * well)
flux_ratio = flux_rate / (nu_cos * np.exp(-E1 / kT))
# The harmonic well is off by about kT/(4E), here about one per cent.
assert abs(flux_ratio - 1) < 0.02


def arrhenius(energy, temp):
    return nu * np.exp(-energy / (kB * temp))


# Further processes: omitted hop over the step edge, and deposition.
E4 = 0.60
rate4 = arrhenius(E4, temperature)
share4 = rate4 / (total + rate4)
flux, sites = 0.001, 100
dep_rate = flux * sites
dep_share = dep_rate / (total + dep_rate)
dep_wait = 1 / (total + dep_rate)

# Barrier errors.
common_error, single_error = 0.05, 0.01
shifted = arrhenius(barriers + common_error, temperature)
assert np.allclose(shifted / shifted.sum(), prob, atol=1e-10)
shifted_wait = 1 / shifted.sum()
one_off = arrhenius(barriers + np.array([0, 0, single_error]), temperature)
one_off_prob = one_off / one_off.sum()

# Temperature error, and its derivative by central difference.
warm = arrhenius(barriers, temperature + 1)
warm_prob = warm / warm.sum()
step = 0.01
slope = (np.log(arrhenius(barriers, temperature - step).sum())
         - np.log(arrhenius(barriers, temperature + step).sum())) / (2 * step)
slope_formula = -(prob @ barriers) / (kT * temperature)
assert abs(slope / slope_formula - 1) < 1e-5

# Quantum correction: explicit level sum and parabolic-barrier transmission.
quantum = const.h * nu / const.e
x = quantum / kT
levels = np.exp(-x * (np.arange(200) + 0.5)).sum()
passed = quad(lambda e: np.exp(-e / kT) / (1 + np.exp(-2 * np.pi * e / quantum)),
              -E1, 40 * kT, points=[0.0], limit=200)[0]
quantum_factor = passed / (quantum * levels)
assert abs(quantum_factor - np.sinh(x / 2) / np.sin(x / 2)) < 1e-6


def row(values, digits=4):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print("Rates k1, k2, k3 (1/s):", row(rates, 1))
print(f"Total rate R (1/s): {total:.1f}")
print("Selection probabilities:", row(prob, 3))
print(f"Mean waiting time (s): {mean_wait:.4f}")
print(f"Median waiting time (s): {median:.4f}")
print(f"Chance of waiting longer than the mean: {np.exp(-1):.4f}")
print("Separate mean times 1/k_i (s):", row(1 / rates))
print(f"Average of the 1/k_i, a wrong answer (s): {(1 / rates).mean():.4f}")
print("Master equation, exit probabilities:", row(final[1:], 6))
print(f"Master equation, mean wait (s): {master_mean:.6f}")
print(f"Number of random samples: {samples}")
print("Separate clocks, winning frequencies:", row(clock_freq))
print(f"Separate clocks, mean wait (s): {first_time.mean():.5f}")
print(f"Separate clocks, standard deviation (s): {first_time.std():.5f}")
print("Mean wait when process 1, 2, 3 wins (s):", row(cond_mean))
print("Two-number algorithm, frequencies:", row(kmc_freq))
print(f"Two-number algorithm, mean wait (s): {kmc_time.mean():.5f}")
print(f"Hand draw u, v: {u_draw:.2f}, {v_draw:.2f}")
print(f"Hand draw, process number: {int(draw_index) + 1}")
print(f"Hand draw, waiting time (s): {draw_time:.4f}")
print("Clocks with memory, probabilities:", row(memory_prob))
print(f"Clocks with memory, mean wait (s): {memory_wait:.4f}")
print(f"Temperature (K): {temperature:.0f}")
print(f"Thermal energy kT (eV): {kT:.5f}")
print(f"Attempt frequency nu (1/s): {nu:.1e}")
print("Barriers E1, E2, E3 (eV):", row(barriers))
print(f"Jump length in cosine potential (nm): {jump * 1e9:.3f}")
print(f"Cosine-potential frequency (1/s): {nu_cos:.2e}")
print(f"Flux rate / Arrhenius rate, cosine potential: {flux_ratio:.4f}")
print(f"Omitted fourth hop, barrier (eV): {E4:.2f}")
print(f"Omitted fourth hop, rate (1/s): {rate4:.2e}")
print(f"Omitted fourth hop, probability: {share4:.2e}")
print(f"Deposition flux (monolayer/s): {flux:.3f}")
print(f"Deposition, number of sites: {sites}")
print(f"Deposition, total rate (1/s): {dep_rate:.2f}")
print(f"Deposition, probability: {dep_share:.4f}")
print(f"Mean wait with deposition (s): {dep_wait:.4f}")
print(f"Common barrier error (eV): {common_error:.2f}")
print(f"Mean wait with all barriers raised (s): {shifted_wait:.3f}")
print(f"Error in E3 only (eV): {single_error:.2f}")
print("Probabilities with E3 raised:", row(one_off_prob))
print(f"Mean wait with E3 raised (s): {1 / one_off.sum():.4f}")
print(f"Mean wait at 1 K higher (s): {1 / warm.sum():.4f}")
print("Probabilities at 1 K higher:", row(warm_prob))
print(f"Slope d ln(mean wait)/dT (1/K): {slope:.4f}")
print(f"x = h nu / kT: {x:.4f}")
print(f"Quantum correction factor, one-dimensional model: {quantum_factor:.4f}")
print(f"Mean wait with quantum correction (s): {mean_wait / quantum_factor:.4f}")
print(f"Vibration period / mean wait: {1 / (nu * mean_wait):.2e}")
print("PASS")
```

Output:

```
Rates k1, k2, k3 (1/s): 1.0, 3.0, 6.0
Total rate R (1/s): 10.0
Selection probabilities: 0.100, 0.300, 0.600
Mean waiting time (s): 0.1000
Median waiting time (s): 0.0693
Chance of waiting longer than the mean: 0.3679
Separate mean times 1/k_i (s): 1.0000, 0.3333, 0.1667
Average of the 1/k_i, a wrong answer (s): 0.5000
Master equation, exit probabilities: 0.100000, 0.300000, 0.600000
Master equation, mean wait (s): 0.100000
Number of random samples: 400000
Separate clocks, winning frequencies: 0.1002, 0.3007, 0.5990
Separate clocks, mean wait (s): 0.10002
Separate clocks, standard deviation (s): 0.09998
Mean wait when process 1, 2, 3 wins (s): 0.1003, 0.0998, 0.1001
Two-number algorithm, frequencies: 0.1005, 0.2999, 0.5996
Two-number algorithm, mean wait (s): 0.10016
Hand draw u, v: 0.35, 0.50
Hand draw, process number: 2
Hand draw, waiting time (s): 0.0693
Clocks with memory, probabilities: 0.0388, 0.2484, 0.7128
Clocks with memory, mean wait (s): 0.1324
Temperature (K): 200
Thermal energy kT (eV): 0.01723
Attempt frequency nu (1/s): 3.0e+12
Barriers E1, E2, E3 (eV): 0.4951, 0.4762, 0.4643
Jump length in cosine potential (nm): 0.256
Cosine-potential frequency (1/s): 2.39e+12
Flux rate / Arrhenius rate, cosine potential: 0.9910
Omitted fourth hop, barrier (eV): 0.60
Omitted fourth hop, rate (1/s): 2.28e-03
Omitted fourth hop, probability: 2.28e-04
Deposition flux (monolayer/s): 0.001
Deposition, number of sites: 100
Deposition, total rate (1/s): 0.10
Deposition, probability: 0.0099
Mean wait with deposition (s): 0.0990
Common barrier error (eV): 0.05
Mean wait with all barriers raised (s): 1.819
Error in E3 only (eV): 0.01
Probabilities with E3 raised: 0.1359, 0.4077, 0.4564
Mean wait with E3 raised (s): 0.1359
Mean wait at 1 K higher (s): 0.0873
Probabilities at 1 K higher: 0.1007, 0.3005, 0.5988
Slope d ln(mean wait)/dT (1/K): -0.1366
x = h nu / kT: 0.7199
Quantum correction factor, one-dimensional model: 1.0441
Mean wait with quantum correction (s): 0.0958
Vibration period / mean wait: 3.33e-12
PASS
```
